# Why a one-subband filament can show a differential-conductance plateau at e²/h: a program that tests the result

```python
"""Half-height plateau of a one-subband filament neck under finite bias.

Result under test: with source level mu + b*eV and drain level mu - (1-b)*eV,
  dI/dV = (2e^2/h) [ b F(mu+b eV) + (1-b) F(mu-(1-b) eV) ],
F = thermally averaged transmission. For b = 1/2 and only the source level
above the subband threshold E0 this is e^2/h.
Units inside: energy eV, length nm, bias V, conductance e^2/h.
mu: equilibrium Fermi energy; a0: neck radius; L: neck length parameter,
radius(x)^2 = a0^2 (1 + x^2/L^2); d: length over which a uniform field acts.
The Schroedinger solver keeps the full barrier and the applied potential;
the formula uses only the height and curvature of the barrier top.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, jn_zeros, j0, j1

hbar2_m = sc.hbar**2 / sc.m_e / sc.e * 1e18      # eV nm^2
kinetic = hbar2_m / 2
temperature = 300.0
kT = sc.k * temperature / sc.e
a0, L0, thickness = 0.50, 2.0, 10.0
mu_closed, mu_open = 0.78, 0.98
V0 = 0.6
unit_uS = sc.e**2 / sc.h * 1e6

j01, j11 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
E0 = kinetic * (j01 / a0)**2
E1 = kinetic * (j11 / a0)**2


def disc_level(m, n=800):
    """Lowest level of a hard-wall disc of radius a0, finite differences."""
    step = 1.0 / n
    r = (np.arange(n) + 0.5) * step
    diag = 2 / step**2 + m**2 / r**2
    diag[-1] += 1 / (r[-1] * step**2)
    edge = np.arange(1, n) * step
    off = -edge / (step**2 * np.sqrt(r[:-1] * r[1:]))
    val = eigh_tridiagonal(diag, off, eigvals_only=True,
                           select='i', select_range=(0, 0))[0]
    return kinetic * val / a0**2


assert abs(disc_level(0) / E0 - 1) < 2e-3
assert abs(disc_level(1) / E1 - 1) < 2e-3


def barrier_quantum(L):
    return np.sqrt(2 * E0 * hbar2_m) / L


def averaged_T(level, L=L0, temp_energy=kT):
    """Thermal average of the saddle transmission at a Fermi level."""
    u = np.linspace(-30, 30, 3001)
    weight = expit(u) * expit(-u)
    T = expit(2 * np.pi * (level + temp_energy * u - E0) / barrier_quantum(L))
    return np.trapezoid(T * weight, u) if hasattr(np, "trapezoid") \
        else np.trapz(T * weight, u)


def G_formula(V, mu, b=0.5, L=L0, temp_energy=kT):
    return 2 * (b * averaged_T(mu + b * V, L, temp_energy)
                + (1 - b) * averaged_T(mu - (1 - b) * V, L, temp_energy))


def current(V, mu, b=0.5, field_length=None):
    """Current in (e^2/h) volt from the lattice Schroedinger equation."""
    x = np.linspace(-15, 15, 1501)
    step = x[1] - x[0]
    U = E0 / (1 + (x / L0)**2)
    if field_length is None:       # voltage drops at the two filament ends
        U = U + b * V * (1 - np.tanh(x + 5)) / 2 \
            - (1 - b) * V * (1 + np.tanh(x - 5)) / 2
    else:                          # uniform field centred on the neck
        U = U - V * np.clip(x / field_length, -0.5, 0.5)
    mu_s, mu_d = mu + b * V, mu - (1 - b) * V
    E = np.linspace(max(U[0], U[-1]) + 1e-3, max(mu_s, mu_d) + 0.45, 500)
    t = kinetic / step**2
    k_left = np.arccos(1 - (E - U[0]) / (2 * t))
    k_right = np.arccos(1 - (E - U[-1]) / (2 * t))
    here = np.ones_like(E, dtype=complex)
    right = np.exp(1j * k_right)
    for n in range(len(x) - 1, 0, -1):
        here, right = (2 + (U[n] - E) / t) * here - right, here
    z = np.exp(1j * k_left)
    incoming = (right - here / z) / (z - 1 / z)
    T = np.sin(k_right) / (np.sin(k_left) * np.abs(incoming)**2)
    assert T.max() < 1 + 1e-6
    y = T * (expit((mu_s - E) / kT) - expit((mu_d - E) / kT))
    return 2 * np.sum((y[1:] + y[:-1]) / 2) * (E[1] - E[0])


def G_wave(V, mu, b=0.5, field_length=None, dV=0.01):
    return (current(V + dV, mu, b, field_length)
            - current(V - dV, mu, b, field_length)) / (2 * dV)


# Full wave calculation against the formula. The barrier is not an exact
# parabola, which moves its effective top by some meV: wider limit at onset.
wave = {}
for mu in (mu_closed, mu_open):
    for V, limit in ((0.0, 0.06), (0.2, 0.06), (0.6, 0.02), (0.7, 0.02)):
        wave[mu, V] = G_wave(V, mu)
        assert abs(wave[mu, V] - G_formula(V, mu)) < limit
    assert abs(wave[mu, 0.7] - 1) < 0.03
    gap = E0 - mu
    assert abs(current(V0, mu) - (V0 - 2 * gap)) < 0.015
assert wave[mu_closed, 0.0] < 0.3 and wave[mu_open, 0.0] > 1.7

# Unsymmetric division: plateau at 2b; b = 1 gives the full quantum although
# only the source level lies above the threshold.
G_b04, G_b06 = G_wave(0.8, mu_closed, 0.4), G_wave(0.8, mu_closed, 0.6)
G_b10 = G_wave(0.4, mu_closed, 1.0)
assert mu_closed < E0 < mu_closed + 0.4
assert abs(G_b04 - 0.8) < 0.03 and abs(G_b06 - 1.2) < 0.03
assert abs(G_b10 - 2.0) < 0.03

# A field at the neck lifts the barrier top and lowers the plateau.
tilt = {}
for d in (thickness, 2 * L0):
    estimate = V0 * L0**2 / (E0 * d**2)
    found = wave[mu_closed, 0.6] - G_wave(V0, mu_closed, field_length=d)
    assert abs(found - estimate) < 0.3 * estimate
    tilt[d] = (V0**2 * L0**2 / (4 * E0 * d**2), estimate, found)

# Charging of the neck, coaxial screening at distance L0 (rough estimate
# for zero temperature, a sharp threshold and uniform charge).
permittivity = 25.0
charge_coeff = sc.e / (2 * np.pi * sc.epsilon_0) * 1e9 / permittivity \
    * (np.log(L0 / a0) + 0.25)


def density(energy):
    return np.sqrt(max(energy, 0.0) / kinetic) / np.pi


def charge_shift(V, mu):
    gap = E0 - mu
    return brentq(lambda u: u - charge_coeff * (
        density(V / 2 - gap - u) + density(-V / 2 - gap - u)
        - 2 * density(-gap)), -1, 1, xtol=1e-13)


charged = {}
for mu in (mu_closed, mu_open):
    shift = charge_shift(V0, mu)
    slope = (charge_shift(V0 + 1e-4, mu) - charge_shift(V0 - 1e-4, mu)) / 2e-4
    above = V0 / 2 - (E0 - mu) - shift
    states = density(above) / (2 * above)
    assert abs((1 - 2 * slope) - 1 / (1 + charge_coeff * states)) < 1e-4
    charged[mu] = (shift, 1 - 2 * slope)

# Incoherent backscattering: many weak scatterers against path/(path+length).
neck_length = 2 * L0
path_needed = 0.95 / 0.05 * neck_length
total, pieces = 1.0, 2000
single = 1 - neck_length / pieces / path_needed
for _ in range(pieces):
    total = total * single / (1 - (1 - total) * (1 - single))
assert abs(total - 0.95) < 1e-3

# Other neglected effects.
series = 1000.0
series_loss = 1 - 1 / (1 + series * unit_uS * 1e-6)
I_uA = current(V0, mu_closed) * unit_uS
power_uW = I_uA * V0
mouth = a0 * np.sqrt(1 + (thickness / 2 / L0)**2)
heating = power_uW * 1e-6 / 2 / (4 * 20.0 * mouth * 1e-9)
norm = quad(lambda u: u * j0(j01 * u)**2, 0, 1)[0]
C = quad(lambda u: u * (j0(j01 * u) - j01 * u * j1(j01 * u))**2, 0, 1)[0] / norm
curvature_change = C * a0**2 / (j01**2 * L0**2)
onset95 = {L: brentq(lambda V: G_formula(V, mu_closed, L=L) - 0.95, 0.05, 3)
           for L in (2.0, 1.0)}
assert V0 / 2 < E0 and mu_open + V0 / 2 < E1

print(f"e^2/h = {unit_uS:.3f} uS")
print(f"neck radius {a0:.2f} nm, length parameter {L0:.1f} nm, "
      f"film {thickness:.0f} nm, T {temperature:.0f} K")
print(f"first threshold E0 = {E0:.4f} eV, second = {E1:.4f} eV")
print(f"barrier quantum hbar*w = {barrier_quantum(L0):.4f} eV")
print(f"smearing hbar*w/(2 pi) = {barrier_quantum(L0)/2/np.pi:.4f} eV, "
      f"kT = {kT:.4f} eV")
for name, mu in (("closed", mu_closed), ("open", mu_open)):
    print(f"{name}: mu = {mu:.2f} eV, E0-mu = {E0-mu:.4f} eV, "
          f"2|E0-mu|/e = {2*abs(E0-mu):.4f} V")
print("dI/dV from formula, in e^2/h: bias V, closed, open")
for V in np.arange(0, 0.81, 0.1):
    print(f"  {V:.1f}  {G_formula(V, mu_closed):.3f}  "
          f"{G_formula(V, mu_open):.3f}")
print("dI/dV from Schroedinger equation, in e^2/h: bias V, closed, open")
for V in (0.0, 0.2, 0.6, 0.7):
    print(f"  {V:.1f}  {wave[mu_closed, V]:.3f}  {wave[mu_open, V]:.3f}")
for name, mu in (("closed", mu_closed), ("open", mu_open)):
    print(f"{name}, 0.6 V: levels {mu+V0/2:.2f} and {mu-V0/2:.2f} eV, "
          f"F = {averaged_T(mu+V0/2):.4f} and {averaged_T(mu-V0/2):.4f}")
    print(f"  I/V: wave {current(V0, mu)/V0:.3f}, "
          f"sharp threshold {(V0-2*(E0-mu))/V0:.3f} e^2/h")
print(f"closed, 0.6 V: dI/dV = {G_formula(V0, mu_closed)*unit_uS:.2f} uS, "
      f"I = {I_uA:.2f} uA")
print(f"b=0.4, 0.8 V: {G_b04:.3f} e^2/h; b=0.6, 0.8 V: {G_b06:.3f} e^2/h")
print(f"b=1, 0.4 V, one level clear: {G_b10:.3f} e^2/h")
for L, V in onset95.items():
    print(f"L = {L:.0f} nm: closed-neck formula reaches 0.95 e^2/h at {V:.3f} V")
print("Neglected effects at 0.6 V:")
for d, (rise, estimate, found) in tilt.items():
    print(f"field over {d:.0f} nm ({V0/d*10:.2f} MV/cm): top rises "
          f"{rise:.4f} eV")
    print(f"  dI/dV falls by {estimate:.3f} (formula), "
          f"{found:.3f} (wave) e^2/h")
print(f"charging at zero temperature: coefficient {charge_coeff:.3f} eV nm, "
      f"permittivity {permittivity:.0f}")
for name, mu in (("closed", mu_closed), ("open", mu_open)):
    print(f"  {name}: threshold shift {charged[mu][0]:.4f} eV, "
          f"dI/dV = {charged[mu][1]:.3f} e^2/h")
print(f"series resistance 1 kohm lowers dI/dV by {100*series_loss:.1f} %")
print(f"power {power_uW:.2f} uW, mouth radius {mouth:.2f} nm, "
      f"electrode heating {heating:.0f} K")
print(f"non-adiabatic change of barrier curvature {100*curvature_change:.1f} %")
print(f"mean free path for 5 % loss over {neck_length:.0f} nm: "
      f"{path_needed:.0f} nm")
print("tests ok")
```

Running it gives:

```
e^2/h = 38.740 uS
neck radius 0.50 nm, length parameter 2.0 nm, film 10 nm, T 300 K
first threshold E0 = 0.8814 eV, second = 2.2375 eV
barrier quantum hbar*w = 0.1832 eV
smearing hbar*w/(2 pi) = 0.0292 eV, kT = 0.0259 eV
closed: mu = 0.78 eV, E0-mu = 0.1014 eV, 2|E0-mu|/e = 0.2027 V
open: mu = 0.98 eV, E0-mu = -0.0986 eV, 2|E0-mu|/e = 0.1973 V
dI/dV from formula, in e^2/h: bias V, closed, open
  0.0  0.144  1.846
  0.1  0.240  1.747
  0.2  0.496  1.487
  0.3  0.768  1.220
  0.4  0.923  1.072
  0.5  0.980  1.019
  0.6  0.995  1.004
  0.7  0.999  1.001
  0.8  1.000  1.000
dI/dV from Schroedinger equation, in e^2/h: bias V, closed, open
  0.0  0.149  1.853
  0.2  0.515  1.506
  0.6  0.995  1.004
  0.7  0.999  1.001
closed, 0.6 V: levels 1.08 and 0.48 eV, F = 0.9954 and 0.0000
  I/V: wave 0.671, sharp threshold 0.662 e^2/h
open, 0.6 V: levels 1.28 and 0.68 eV, F = 1.0000 and 0.0043
  I/V: wave 1.336, sharp threshold 1.329 e^2/h
closed, 0.6 V: dI/dV = 38.56 uS, I = 15.59 uA
b=0.4, 0.8 V: 0.798 e^2/h; b=0.6, 0.8 V: 1.200 e^2/h
b=1, 0.4 V, one level clear: 1.999 e^2/h
L = 2 nm: closed-neck formula reaches 0.95 e^2/h at 0.434 V
L = 1 nm: closed-neck formula reaches 0.95 e^2/h at 0.575 V
Neglected effects at 0.6 V:
field over 10 nm (0.60 MV/cm): top rises 0.0041 eV
  dI/dV falls by 0.027 (formula), 0.028 (wave) e^2/h
field over 4 nm (1.50 MV/cm): top rises 0.0255 eV
  dI/dV falls by 0.170 (formula), 0.175 (wave) e^2/h
charging at zero temperature: coefficient 0.188 eV nm, permittivity 25
  closed: threshold shift 0.0977 eV, dI/dV = 0.674 e^2/h
  open: threshold shift 0.0008 eV, dI/dV = 0.804 e^2/h
series resistance 1 kohm lowers dI/dV by 3.7 %
power 9.35 uW, mouth radius 1.35 nm, electrode heating 43 K
non-adiabatic change of barrier curvature 2.4 %
mean free path for 5 % loss over 4 nm: 76 nm
tests ok
```
